# Why a current-driven skyrmion runs straight when β equals α: a program that tests the result

```python
"""
Result under test: a skyrmion driven by a uniform in-plane current moves exactly
with the spin drift velocity u, without sideways deflection, when beta = alpha,
although its gyrovector G = 4 pi Q z is not zero.

Equation of motion (m unit vector, alpha Gilbert damping, beta nonadiabaticity):
  dm/dt = -gamma m x B + alpha m x dm/dt - (u.grad) m + beta m x (u.grad) m
Rigid skyrmion of velocity v, D = integral (d_x m)^2, reduced force f:
  G x (u - v) + D (beta u - alpha v) + f = 0
Energy density: A |grad m|^2 + Dmi m.curl m - Ms B m_z.
Reduced units: length 2A/Dmi, field Dmi^2/(2 A Ms), time 1/(gamma field).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson, quad

# ---------------- parameters of the example (rough, FeGe-like film) ----------
A_ex, dmi, Ms = 9e-12, 1.6e-3, 0.38e6        # J/m, J/m^2, A/m
B_int, thick, width = 0.40, 20e-9, 1e-6      # T, m, m
alpha_ex, polar, j_cur, temp = 0.1, 0.3, 1e11, 100.0   # -, -, A/m^2, K
resistivity, kappa_sub, depth_sub = 2e-6, 100.0, 500e-6  # ohm m, W/(m K), m
track = 1e-6                                 # m, distance travelled
gamma = const.physical_constants['electron gyromag. ratio'][0]
mu_B = const.physical_constants['Bohr magneton'][0]
length = 2 * A_ex / dmi
B_unit = dmi**2 / (2 * A_ex * Ms)
h0 = B_int / B_unit
q_dip = const.mu_0 * Ms / B_unit

# ---------------- radial skyrmion profile -----------------------------------
R_MIN, R_MAX = 1e-3, 12.0


def radial_profile(h, q, mesh, guess):
    """Polar angle theta(r); q > 0 adds the thin-film dipolar energy."""
    def rhs(r, y):
        s, c = np.sin(y[0]), np.cos(y[0])
        return np.vstack((y[1], -y[1] / r + s * c / r**2 - 2 * s**2 / r
                          + (h + q) * s - q * s * c))

    def ends(ya, yb):
        return np.array([ya[0] - np.pi - R_MIN * ya[1], yb[0]])
    out = solve_bvp(rhs, ends, mesh, guess, tol=1e-6, max_nodes=20000)
    assert out.status == 0
    return out


def profile_integrals(sol):
    r = np.linspace(R_MIN, R_MAX, 12001)
    th, dth = sol.sol(r)
    D = np.pi * simpson((dth**2 + (np.sin(th) / r)**2) * r, x=r)
    S = 2 * np.pi * simpson((1 - np.cos(th)) * r, x=r)
    radius = r[np.argmin(np.abs(th - np.pi / 2))]
    return r, th, dth, D, S, radius


mesh = R_MIN + (R_MAX - R_MIN) * np.linspace(0, 1, 400)**2
guess = np.vstack((4 * np.arctan(np.exp(-mesh / 0.8)),
                   -2.5 / np.cosh(mesh / 0.8)))
sol = radial_profile(h0, 0.0, mesh, guess)
r, th, dth, D_rad, S_rad, radius = profile_integrals(sol)
# virial identity: under rescaling, chiral energy + 2 Zeeman energy = 0
e_chiral = simpson(r * dth + 0.5 * np.sin(2 * th), x=r)
e_zeeman = simpson(h0 * (1 - np.cos(th)) * r, x=r)
assert abs(e_chiral + 2 * e_zeeman) < 2e-3 * abs(e_chiral)
# same skyrmion with the dipolar energy of a very thin film
sol_dip = sol
for q in np.linspace(0, q_dip, 6)[1:]:
    sol_dip = radial_profile(h0, q, sol_dip.x, sol_dip.y)
D_dip, radius_dip = [profile_integrals(sol_dip)[i] for i in (3, 5)]

# ---------------- full equation of motion on a periodic spectral grid --------
N, box = 35, 12.0
dx = box / N
x = (np.arange(N) - N // 2) * dx
k = 2 * np.pi * np.fft.fftfreq(N, dx)
D1 = np.real(np.fft.ifft(1j * k[:, None] * np.fft.fft(np.eye(N), axis=0), axis=0))
D2 = D1 @ D1
D1T, D2T = D1.T.copy(), D2.T.copy()


def cross(a, b):
    c = np.empty_like(a)
    c[0] = a[1] * b[2] - a[2] * b[1]
    c[1] = a[2] * b[0] - a[0] * b[2]
    c[2] = a[0] * b[1] - a[1] * b[0]
    return c


def rate(m, alpha, beta, ux, h):
    mx, my = D1 @ m, m @ D1T
    b = D2 @ m + m @ D2T
    b[0] -= 2 * my[2]
    b[1] += 2 * mx[2]
    b[2] += h - 2 * (mx[1] - my[0])
    drift = ux * mx
    torque = -cross(m, b - beta * drift) - drift
    return (torque + alpha * cross(m, torque)) / (1 + alpha**2)


def centre(m):
    w = 1 - m[2]
    phase = np.exp(2j * np.pi * x / box)
    return np.array([np.angle(np.sum(w * phase[:, None])),
                     np.angle(np.sum(w * phase[None, :]))]) * box / (2 * np.pi)


def evolve(m, alpha, beta, ux, duration, h=h0):
    """Fourth-order Runge-Kutta; returns m and mean velocity in second half."""
    half = int(np.ceil(duration / 0.0135 / 2))
    dt = duration / (2 * half)
    args = (alpha, beta, ux, h)
    for n in range(2 * half):
        if n == half:
            mid = centre(m)
        k1 = rate(m, *args)
        k2 = rate(m + 0.5 * dt * k1, *args)
        k3 = rate(m + 0.5 * dt * k2, *args)
        k4 = rate(m + dt * k3, *args)
        m = m + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        m /= np.sqrt(np.sum(m * m, axis=0))
    return m, (centre(m) - mid) / (duration / 2)


def texture(stretch_x, stretch_y):
    X, Y = np.meshgrid(x / stretch_x, x / stretch_y, indexing='ij')
    rr, phi = np.hypot(X, Y), np.arctan2(Y, X)
    t = sol.sol(np.clip(rr, R_MIN, R_MAX).ravel())[0].reshape(N, N)
    return np.array([-np.sin(t) * np.sin(phi), np.sin(t) * np.cos(phi), np.cos(t)])


m_rest, _ = evolve(texture(1, 1), 1.0, 0.0, 0.0, 6.0)
gx, gy = D1 @ m_rest, m_rest @ D1T
G_grid = np.sum(m_rest * cross(gx, gy)) * dx**2
D_xx, D_yy, D_xy = [np.sum(p) * dx**2 for p in (gx * gx, gy * gy, gx * gy)]
Q = int(round(G_grid / (4 * np.pi)))
G = 4 * np.pi * Q
assert Q == -1 and abs(G_grid / G - 1) < 0.01
assert abs(D_xx / D_rad - 1) < 0.02 and abs(D_yy / D_rad - 1) < 0.02
assert abs(D_xy) < 0.01 * D_rad

# ---------------- rigid-skyrmion velocity ------------------------------------
ROT = np.array([[0.0, -1.0], [1.0, 0.0]])     # z cross


def velocity(alpha, beta, D, u=1.0):
    den = G**2 + (alpha * D)**2
    return u * np.array([(G**2 + alpha * beta * D**2) / den,
                         (alpha - beta) * G * D / den]) + 0.0


def response(alpha, D):
    return np.linalg.inv(alpha * D * np.eye(2) + G * ROT)


a_sim = 0.3
u_sim = 2 * dx / 6.0
sim_rows = []
for b_sim in (0.0, a_sim, 2 * a_sim):
    _, v = evolve(m_rest, a_sim, b_sim, u_sim, 10.0)
    v_rigid = velocity(a_sim, b_sim, D_rad)
    sim_rows.append((b_sim, v / u_sim, v_rigid))
    # tolerance: decaying internal oscillations after the sudden switch-on
    assert np.max(np.abs(v / u_sim - v_rigid)) < 0.03
assert np.max(np.abs(sim_rows[1][1] - [1, 0])) < 0.01
assert sim_rows[0][1][1] < -0.1 and sim_rows[2][1][1] > 0.1

# moving-frame statement for a skyrmion that changes shape while it moves
m_oval = texture(1.2, 0.9)
free, _ = evolve(m_oval, a_sim, a_sim, 0.0, 6.0)
driven, _ = evolve(m_oval, a_sim, a_sim, u_sim, 6.0)
frame_error = np.max(np.abs(driven - np.roll(free, 2, axis=1)))
shape_change = np.max(np.abs(free - m_oval))
assert frame_error < 0.02 and shape_change > 0.1

# a field gradient along the drift brings deflection back at beta = alpha
amp, u_slow, kb = 0.1, 0.02, 2 * np.pi / box
h_wave = h0 + amp * np.sin(kb * x)[:, None]
_, v_grad = evolve(m_rest, a_sim, a_sim, u_slow, 10.0, h_wave)
f_x = np.sum(amp * kb * np.cos(kb * x)[:, None] * m_rest[2]) * dx**2
slip_pred = response(a_sim, D_rad) @ np.array([f_x, 0.0])
slip_sim = v_grad - np.array([u_slow, 0.0])
# tolerance: skyrmion size changes slightly along the gradient
assert np.linalg.norm(slip_sim - slip_pred) < 0.10 * np.linalg.norm(slip_pred)

# ---------------- worked example in laboratory units -------------------------
u = polar * mu_B * j_cur / (const.e * Ms)
scale = Ms * thick / gamma                    # reduced force -> newton
uvec = np.array([u, 0.0])


def angle(v):
    return np.degrees(np.arctan2(v[1], v[0])) + 0.0


print("INPUT-DERIVED SCALES")
print(f"helix period 4 pi A/Dmi = {2*np.pi*length*1e9:.1f} nm")
print(f"length unit = {length*1e9:.2f} nm, field unit = {B_unit:.3f} T")
print(f"reduced internal field = {h0:.3f}")
print(f"skyrmion radius (m_z = 0) = {radius*length*1e9:.1f} nm")
print(f"Q = {Q}, G = {G:.3f}, D = {D_rad:.3f} (dimensionless)")
print(f"D/(4 pi) = {D_rad/(4*np.pi):.3f}")
print(f"drift speed u = {u:.3f} m/s")
print(f"u / (length unit/time unit) = {u/(gamma*B_unit*length):.4f}")
print("FULL EQUATION OF MOTION AGAINST RIGID FORMULA, alpha = %.1f" % a_sim)
print(f"grid: G = {G_grid:.3f}, D_xx = {D_xx:.3f}, D_yy = {D_yy:.3f}")
for b, vs, vr in sim_rows:
    print(f"beta = {b:.1f}: simulated v/u = ({vs[0]:.3f}, {vs[1]:.3f}),"
          f" rigid ({vr[0]:.3f}, {vr[1]:.3f})")
print(f"deforming skyrmion: shape change {shape_change:.2f},"
      f" moving-frame error {frame_error:.1e}")
print(f"gradient, beta = alpha: simulated slip/u = ({slip_sim[0]/u_slow:.3f},"
      f" {slip_sim[1]/u_slow:.3f})")
print(f"gradient, beta = alpha: rigid slip/u = ({slip_pred[0]/u_slow:.3f},"
      f" {slip_pred[1]/u_slow:.3f})")
print("EXAMPLE, alpha = %.2f, u along +x" % alpha_ex)
for ratio in (0.0, 0.5, 1.0, 1.1, 2.0):
    beta = ratio * alpha_ex
    v = velocity(alpha_ex, beta, D_rad, u)
    lhs = alpha_ex * D_rad * np.eye(2) + G * ROT
    v_lin = np.linalg.solve(lhs, (beta * D_rad * np.eye(2) + G * ROT) @ uvec)
    assert np.allclose(v, v_lin, atol=1e-10)
    print(f"beta = {beta:.2f}: v = ({v[0]:.3f}, {v[1]:.3f}) m/s,"
          f" angle {angle(v):.2f} deg, shift {v[1]/v[0]*track*1e9+0.0:.1f} nm per um")
print("FORCES (x, y) in pN")
for beta in (alpha_ex, 0.0):
    v = velocity(alpha_ex, beta, D_rad, u)
    parts = [("G x u", G * ROT @ uvec), ("-G x v", -G * ROT @ v),
             ("beta D u", beta * D_rad * uvec), ("-alpha D v", -alpha_ex * D_rad * v)]
    assert np.allclose(sum(p[1] for p in parts), 0, atol=1e-9)
    for name, p in parts:
        p = np.round(p * scale * 1e12, 3) + 0.0
        print(f"beta = {beta:.2f}: {name} = ({p[0]:.3f}, {p[1]:.3f})")

print("NEGLECTED EFFECTS")
v_dip = velocity(alpha_ex, 0.0, D_dip, u)
print(f"thin-film dipolar limit: radius {radius_dip*length*1e9:.1f} nm,"
      f" D = {D_dip:.3f}, angle at beta = 0: {angle(v_dip):.2f} deg")
mob = response(alpha_ex, D_rad) / scale       # velocity per newton
friction = scale * alpha_ex * D_rad
diff = const.k * temp * friction * (mob @ mob.T)[1, 1]
assert abs(diff / (const.k * temp * mob[1, 1]) - 1) < 1e-9
rms = np.sqrt(2 * diff * track / u)
print(f"transit time over 1 um = {track/u*1e9:.0f} ns")
print(f"thermal diffusion = {diff*1e12:.0f} um^2/s, rms sideways = {rms*1e9:.1f} nm")
# perpendicular field of the strip current close to the middle of the strip
s = 0.01
slope = quad(lambda p: 1 / (s - p), -0.5, 2 * s - 0.5)[0] / s
sheet = j_cur * thick
grad_B = const.mu_0 * sheet / (2 * np.pi * width) * slope
assert abs(grad_B / (2 * const.mu_0 * sheet / (np.pi * width)) - 1) < 1e-3
F_oe = Ms * thick * S_rad * length**2 * grad_B
v_oe = uvec + mob @ np.array([0.0, F_oe])
print(f"current's own field gradient = {grad_B*1e-6*1e3:.2f} mT/um,"
      f" force {F_oe*1e12:.4f} pN")
print(f"its effect at beta = alpha: speed change {abs(v_oe[0]-u)/u*100:.2f} %,"
      f" angle size {abs(angle(v_oe)):.3f} deg")
hold = scale * np.linalg.norm((G * ROT + alpha_ex * D_rad * np.eye(2)) @ uvec)
print(f"force needed to pin = {hold*1e12:.2f} pN"
      f" = {hold*10e-9/const.e:.3f} eV per 10 nm")
heat = resistivity * j_cur**2 * thick * width
rise = heat / (np.pi * kappa_sub) * np.log(2 * depth_sub / width)
print(f"steady Joule heating of a 1 um strip on a substrate = {rise:.0f} K")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUT-DERIVED SCALES
helix period 4 pi A/Dmi = 70.7 nm
length unit = 11.25 nm, field unit = 0.374 T
reduced internal field = 1.069
skyrmion radius (m_z = 0) = 11.8 nm
Q = -1, G = -12.566, D = 14.467 (dimensionless)
D/(4 pi) = 1.151
drift speed u = 4.570 m/s
u / (length unit/time unit) = 0.0062
FULL EQUATION OF MOTION AGAINST RIGID FORMULA, alpha = 0.3
grid: G = -12.566, D_xx = 14.469, D_yy = 14.469
beta = 0.0: simulated v/u = (0.893, -0.308), rigid (0.893, -0.309)
beta = 0.3: simulated v/u = (1.000, -0.000), rigid (1.000, 0.000)
beta = 0.6: simulated v/u = (1.107, 0.308), rigid (1.107, 0.309)
deforming skyrmion: shape change 0.28, moving-frame error 1.0e-07
gradient, beta = alpha: simulated slip/u = (-0.582, -1.660)
gradient, beta = alpha: rigid slip/u = (-0.576, -1.669)
EXAMPLE, alpha = 0.10, u along +x
beta = 0.00: v = (4.510, -0.519) m/s, angle -6.57 deg, shift -115.1 nm per um
beta = 0.05: v = (4.540, -0.260) m/s, angle -3.27 deg, shift -57.2 nm per um
beta = 0.10: v = (4.570, 0.000) m/s, angle 0.00 deg, shift 0.0 nm per um
beta = 0.11: v = (4.576, 0.052) m/s, angle 0.65 deg, shift 11.3 nm per um
beta = 0.20: v = (4.630, 0.519) m/s, angle 6.40 deg, shift 112.2 nm per um
FORCES (x, y) in pN
beta = 0.10: G x u = (0.000, -2.479)
beta = 0.10: -G x v = (0.000, 2.479)
beta = 0.10: beta D u = (0.285, 0.000)
beta = 0.10: -alpha D v = (-0.285, 0.000)
beta = 0.00: G x u = (0.000, -2.479)
beta = 0.00: -G x v = (0.282, 2.446)
beta = 0.00: beta D u = (0.000, 0.000)
beta = 0.00: -alpha D v = (-0.282, 0.032)
NEGLECTED EFFECTS
thin-film dipolar limit: radius 6.4 nm, D = 13.322, angle at beta = 0: -6.05 deg
transit time over 1 um = 219 ns
thermal diffusion = 289 um^2/s, rms sideways = 11.3 nm
current's own field gradient = 1.60 mT/um, force 0.0155 pN
its effect at beta = alpha: speed change 0.62 %, angle size 0.041 deg
force needed to pin = 2.49 pN = 0.156 eV per 10 nm
steady Joule heating of a 1 um strip on a substrate = 9 K
ALL CHECKS PASSED
```
